# The Nucleation Barrier of a Circular Monolayer Island: a program that tests the result

```python
"""
Result under test: a circular one-layer island has the formation barrier
    G* = pi * beta^2 * a / dmu,   at radius r* = beta * a / dmu.
beta : isotropic step free energy per length (eV/nm)
a    : terrace area per atom (nm^2)
dmu  : free energy gained per atom moved from vapour to crystal (eV)
S    : vapour pressure divided by its equilibrium value
The island energy is defined as beta*perimeter - (dmu/a)*area.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar, brentq
from scipy.special import ellipeinc, gammaln

pi = np.pi
beta, a, T, S = 0.5, 0.08, 600.0, 2.0
kT = constants.k * T / constants.e
dmu = kT * np.log(S)


def measure(z):
    """Perimeter and area of a smooth closed curve sampled uniformly."""
    count = len(z)
    modes = np.fft.fftfreq(count, 1.0 / count)
    dz = np.fft.ifft(1j * modes * np.fft.fft(z))
    weight = 2 * pi / count
    perimeter = weight * np.sum(np.abs(dz))
    area = 0.5 * weight * np.sum(np.imag(np.conj(z) * dz))
    return perimeter, area


def numerical_barrier(perimeter, area, gain):
    """Maximize the energy over the linear scale of a fixed shape.
    gain is the free energy released per unit island area."""
    res = minimize_scalar(
        lambda x: -(beta * perimeter * x - gain * area * x**2),
        bounds=(0.0, 50.0), method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


def formula(driving):
    radius = beta * a / driving
    return radius, pi * radius**2 / a, pi * beta**2 * a / driving


theta = 2 * pi * np.arange(512) / 512
P1, A1 = measure(np.exp(1j * theta))
r_star, n_star, G_star = formula(dmu)

# Barrier and critical radius at several driving forces
table = []
for ratio in (2.0, 4.0, 20.0):
    drive = kT * np.log(ratio)
    r_num, G_num = numerical_barrier(P1, A1, drive / a)
    r_f, n_f, G_f = formula(drive)
    assert abs(r_num / r_f - 1) < 1e-6
    assert abs(G_num / G_f - 1) < 1e-10
    table.append((ratio, drive, r_f, n_f, G_f, G_f / kT))


# Energy profile, from measured circles, against 2x - x^2
def energy_of_curve(z):
    perimeter, area = measure(z)
    return beta * perimeter - dmu / a * area


profile = []
for x in (0.5, 1.0, 1.5, 2.0, 2.5):
    G = energy_of_curve(x * r_star * np.exp(1j * theta))
    assert abs(G / G_star - (2 * x - x**2)) < 1e-10
    profile.append((x, G))
edge_cost = beta * measure(r_star * np.exp(1j * theta))[0]
bulk_gain = dmu / a * measure(r_star * np.exp(1j * theta))[1]
assert abs(edge_cost / G_star - 2) < 1e-10
assert abs(bulk_gain / G_star - 1) < 1e-10

# Slope of the barrier with driving force equals minus the critical size
h = 1e-3 * dmu
slope = (numerical_barrier(P1, A1, (dmu + h) / a)[1]
         - numerical_barrier(P1, A1, (dmu - h) / a)[1]) / (2 * h)
assert abs(-slope / n_star - 1) < 1e-5


# Curvature of the energy in atom number at the top
def energy_of_number(n):
    return beta * P1 * np.sqrt(n * a / A1) - n * dmu


h = 0.1
curvature = (energy_of_number(n_star + h) + energy_of_number(n_star - h)
             - 2 * energy_of_number(n_star)) / h**2
assert abs(curvature / (-dmu / (2 * n_star)) - 1) < 1e-4

# Other shapes: scaling formula and comparison with the circle
ellipse = measure(2 * np.cos(theta) + 1j * np.sin(theta))
lobed = measure((1 + 0.2 * np.cos(3 * theta)) * np.exp(1j * theta))
square = (4.0, 1.0)
shape_barrier = {}
for name, (P, A) in (("2:1 ellipse", ellipse), ("three-lobed", lobed),
                     ("square", square)):
    G_num = numerical_barrier(P, A, dmu / a)[1]
    assert abs(G_num / (beta**2 * a * P**2 / (4 * A * dmu)) - 1) < 1e-10
    assert G_num > G_star
    shape_barrier[name] = G_num

# Fourier identity for the isoperimetric deficit, arc-length sampling
length = ellipeinc(2 * pi, -3.0)
samples = 256
angles = np.array([
    brentq(lambda t: ellipeinc(t, -3.0) - length * j / samples,
           -0.1, 7.0, xtol=1e-13) for j in range(samples)])
coeff = np.fft.fft(2 * np.cos(angles) + 1j * np.sin(angles)) / samples
modes = np.fft.fftfreq(samples, 1.0 / samples)
deficit_series = pi * np.sum((modes**2 - modes) * np.abs(coeff)**2)
deficit_direct = ellipse[0]**2 / (4 * pi) - ellipse[1]
assert abs(deficit_series - deficit_direct) < 1e-8

# Second-order energy of distortions of the critical circle
c = 1e-3 * r_star
stiffness = []
for k in range(5):
    def distorted(amplitude):
        radius = r_star + amplitude * np.cos(k * theta)
        return energy_of_curve(radius * np.exp(1j * theta))
    value = (distorted(c) + distorted(-c) - 2 * distorted(0.0)) / (2 * c**2)
    if k == 0:
        expected = -pi * beta / r_star
    else:
        expected = pi * beta * (k**2 - 1) / (2 * r_star)
    # the allowance covers the quartic terms at this finite amplitude
    assert abs(value - expected) < 1e-3 * beta / r_star
    stiffness.append(expected)


# Ideal vapour: chemical potential from the N-particle partition function
def vapour_mu(number, states=1e12):
    def free_energy(N):
        return -kT * (N * np.log(states) - gammaln(N + 1))
    return free_energy(number + 1) - free_energy(number)


# equal volume and temperature, so pressure ratio = number ratio;
# finite particle number leaves a relative error of order 1e-5
mu_difference = vapour_mu(S * 1e5) - vapour_mu(1e5)
assert abs(mu_difference / dmu - 1) < 1e-4

# Foreign substrate with an extra surface energy per covered area
dgamma = 0.1
G_foreign = pi * beta**2 * a / (dmu - a * dgamma)
G_num = numerical_barrier(P1, A1, dmu / a - dgamma)[1]
assert abs(G_num / G_foreign - 1) < 1e-10

print(f"step energy beta = {beta:.2f} eV/nm")
print(f"area per atom a = {a:.2f} nm^2")
print(f"temperature T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"pressure ratio S = {S:.0f}")
print(f"driving force dmu = {dmu:.5f} eV")
print(f"critical radius r* = {r_star:.4f} nm")
print(f"critical atom number n* = {n_star:.2f}")
print(f"barrier G* = {G_star:.4f} eV")
print(f"barrier G* = {G_star * constants.e * 1e7:.4e} erg")
print(f"G*/kT = {G_star / kT:.2f}")
print(f"Boltzmann factor exp(-G*/kT) = {np.exp(-G_star / kT):.3e}")
print(f"edge cost at r* = {edge_cost:.4f} eV")
print(f"transfer gain at r* = {bulk_gain:.4f} eV")
print(f"numerical slope dG*/d(dmu) = {slope:.2f} (atoms)")
print(f"curvature d2G/dn2 at n* = {curvature:.4e} eV")
for x, G in profile:
    print(f"profile: r/r* = {x:.1f}, r = {x*r_star:.4f} nm, G = {G:.4f} eV")
for name, G in shape_barrier.items():
    print(f"{name}: barrier = {G:.4f} eV, ratio to circle = {G/G_star:.4f}")
print(f"ellipse (semi-axes 2, 1) P^2/(4 pi) - A = {deficit_direct:.6f}")
print(f"same from Fourier series = {deficit_series:.6f}")
for k, value in enumerate(stiffness):
    print(f"distortion k = {k}: energy/c^2 = {value:.4f} eV/nm^2")
print(f"foreign substrate: dgamma = {dgamma:.2f} eV/nm^2")
print(f"a*dgamma = {a * dgamma:.4f} eV")
print(f"reduced driving force = {dmu - a * dgamma:.5f} eV")
print(f"barrier on foreign substrate = {G_foreign:.4f} eV")
for ratio, drive, r_f, n_f, G_f, g in table:
    print(f"S = {ratio:.0f}: dmu = {drive:.5f} eV, r* = {r_f:.4f} nm, "
          f"n* = {n_f:.2f}, G* = {G_f:.4f} eV, G*/kT = {g:.2f}")
print("tests ok")
```

Running it gives:

```
step energy beta = 0.50 eV/nm
area per atom a = 0.08 nm^2
temperature T = 600 K, kT = 0.05170 eV
pressure ratio S = 2
driving force dmu = 0.03584 eV
critical radius r* = 1.1161 nm
critical atom number n* = 48.92
barrier G* = 1.7532 eV
barrier G* = 2.8089e-12 erg
G*/kT = 33.91
Boltzmann factor exp(-G*/kT) = 1.878e-15
edge cost at r* = 3.5064 eV
transfer gain at r* = 1.7532 eV
numerical slope dG*/d(dmu) = -48.92 (atoms)
curvature d2G/dn2 at n* = -3.6630e-04 eV
profile: r/r* = 0.5, r = 0.5581 nm, G = 1.3149 eV
profile: r/r* = 1.0, r = 1.1161 nm, G = 1.7532 eV
profile: r/r* = 1.5, r = 1.6742 nm, G = 1.3149 eV
profile: r/r* = 2.0, r = 2.2322 nm, G = 0.0000 eV
profile: r/r* = 2.5, r = 2.7903 nm, G = -2.1915 eV
2:1 ellipse: barrier = 2.0842 eV, ratio to circle = 1.1888
three-lobed: barrier = 2.0250 eV, ratio to circle = 1.1550
square: barrier = 2.2322 eV, ratio to circle = 1.2732
ellipse (semi-axes 2, 1) P^2/(4 pi) - A = 1.186436
same from Fourier series = 1.186436
distortion k = 0: energy/c^2 = -1.4074 eV/nm^2
distortion k = 1: energy/c^2 = 0.0000 eV/nm^2
distortion k = 2: energy/c^2 = 2.1111 eV/nm^2
distortion k = 3: energy/c^2 = 5.6295 eV/nm^2
distortion k = 4: energy/c^2 = 10.5553 eV/nm^2
foreign substrate: dgamma = 0.10 eV/nm^2
a*dgamma = 0.0080 eV
reduced driving force = 0.02784 eV
barrier on foreign substrate = 2.2570 eV
S = 2: dmu = 0.03584 eV, r* = 1.1161 nm, n* = 48.92, G* = 1.7532 eV, G*/kT = 33.91
S = 4: dmu = 0.07168 eV, r* = 0.5581 nm, n* = 12.23, G* = 0.8766 eV, G*/kT = 16.95
S = 20: dmu = 0.15489 eV, r* = 0.2582 nm, n* = 2.62, G* = 0.4057 eV, G*/kT = 7.85
tests ok
```
